# Why the average attraction of ionized donors does not narrow the gap: a numerical check

```python
# Result under test: in a neutral doped crystal the average donor attraction
# and the average electron Hartree repulsion cancel. A uniform remainder moves
# both band edges equally; nonuniform and many-electron terms change the gap.
# Units: eV and nm. N = donor density, C = e^2/(4 pi eps), ell = force range,
# kappa = inverse screening length, t = hbar^2/(2 m), mu = Fermi level above
# the conduction edge. All potentials are potential energies of an electron.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc, expit

pi = np.pi


def gauss(f, a, b, order=60):
    x, w = np.polynomial.legendre.leggauss(order)
    return (b - a) / 2 * np.sum(w * f((a + b) / 2 + (b - a) / 2 * x))


# Rough parameters in the regime of heavily doped n-type silicon
N_cm3, eps_r, valleys, T = 1e20, 11.7, 6, 300.0
m_long, m_trans, m_val = 0.92, 0.19, 0.5
N = N_cm3 * 1e-21
C = sc.e / (4 * pi * sc.epsilon_0) * 1e9 / eps_r
t0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
m_dos = (m_long * m_trans**2) ** (1 / 3)
t_c, t_v = t0 / m_dos, t0 / m_val
kT = sc.k * T / sc.e
spacing = N ** (-1 / 3)

# Average of a finite-range donor potential: radial quadrature against formula
ranges = [10.0, 100.0, 1000.0]
donor_average = [-4 * pi * C * N * ell**2 for ell in ranges]
for ell, value in zip(ranges, donor_average):
    direct = -N * C * gauss(lambda r: 4 * pi * r * np.exp(-r / ell), 0, 50 * ell)
    assert abs(direct / value - 1) < 1e-8

# Donor lattice plus uniform electrons, at the body centre, in units of 1/a:
# direct finite-range sums minus their average, against an Ewald sum
half = np.arange(60) + 0.5
dist = np.sqrt(half[:, None, None]**2 + half[None, :, None]**2
               + half[None, None, :]**2)


def lattice_minus_average(k):
    return 8 * np.sum(np.exp(-k * dist) / dist) - 4 * pi / k**2


s_short, s_long = lattice_minus_average(0.8), lattice_minus_average(0.4)
direct_limit = (4 * s_long - s_short) / 3
alpha = 2.0
i = np.arange(-5, 6)
grid = np.array(np.meshgrid(i, i, i, indexing="ij")).reshape(3, -1).T
d = np.linalg.norm(grid + 0.5, axis=1)
nonzero = grid[np.any(grid != 0, axis=1)]
g2 = (2 * pi)**2 * np.sum(nonzero**2, axis=1)
ewald = (np.sum(erfc(alpha * d) / d) - pi / alpha**2
         + 4 * pi * np.sum(np.exp(-g2 / (4 * alpha**2)) / g2
                           * np.cos(pi * nonzero.sum(axis=1))))
assert abs(direct_limit - ewald) < 1e-3
centre_energy = -C * ewald / spacing

# Neutral unit: point donor and uniform electron ball of radius R
R = (3 / (4 * pi * N)) ** (1 / 3)
k_reg = 0.05 / R


def ball_potential(r):
    inside = gauss(lambda s: s * np.sinh(k_reg * s), 0, min(r, R), 30)
    value = np.exp(-k_reg * r) * inside
    if r < R:
        value += np.sinh(k_reg * r) * gauss(
            lambda s: s * np.exp(-k_reg * s), r, R, 30)
    return 3 * value / (R**3 * k_reg * r)


def unit_integrand(r):
    ball = np.array([ball_potential(x) for x in r])
    return -C * N * 4 * pi * r**2 * (np.exp(-k_reg * r) / r - ball)


inner = gauss(unit_integrand, 0, R)
outer = gauss(unit_integrand, R, R + 60 / k_reg)
coulomb_inner = -4 * pi * C * N * (3 * R**2 / 5) / 6
assert abs(inner / coulomb_inner - 1) < 0.01
assert abs(inner + outer) < 1e-6 * abs(donor_average[0])

# One-dimensional crystal: added wells of equal average, narrow or smooth
a, points = 0.5, 256
x = np.arange(points) * a / points
crystal = 1.1 * np.cos(2 * pi * x / a)
waves = np.arange(-12, 13)


def band_edges(potential):
    vq = np.fft.fft(potential).real / points
    h = vq[(waves[:, None] - waves[None, :]) % points]
    h = h + np.diag(t0 * (pi / a + 2 * pi * waves / a)**2)
    energies, vectors = np.linalg.eigh(h)
    return energies[:2], vectors[:, :2]


well_average = -0.02


def wells(width):
    images = np.arange(-8, 9)[:, None] * a
    shape = np.exp(-(x[None, :] - images)**2 / (2 * width**2)).sum(axis=0)
    return well_average * shape / shape.mean()


edges0, vec0 = band_edges(crystal)
narrow, smooth = wells(0.1 * a), wells(0.8 * a)
shift_narrow = band_edges(crystal + narrow)[0] - edges0
shift_smooth = band_edges(crystal + smooth)[0] - edges0
density = np.abs(np.exp(2j * pi * np.outer(x, waves) / a) @ vec0)**2
first_order = (density * narrow[:, None]).mean(axis=0)
assert np.max(np.abs(shift_narrow - first_order)) < 2e-4
assert np.max(np.abs(shift_smooth - well_average)) < 1e-6
assert abs(shift_narrow[1] - shift_narrow[0]) > 0.01

# Fermi statistics and linear screening. kappa is the long-wavelength value.
# Used below at all wavevectors, it overstates the screening at large ones: the
# full static response gives a continuum donor narrowing of about 58 meV, not 45
k_top = 3.0


def occupation(k, mu):
    return expit((mu - t_c * k**2) / kT)


def electron_density(mu):
    return valleys / pi**2 * gauss(
        lambda k: k**2 * occupation(k, mu), 0, k_top, 200)


mu = brentq(lambda m: electron_density(m) - N, -0.5, 0.5, xtol=1e-14)
dn_dmu = valleys / pi**2 * gauss(
    lambda k: k**2 * occupation(k, mu) * (1 - occupation(k, mu)) / kT,
    0, k_top, 200)
kappa = np.sqrt(4 * pi * C * dn_dmu)
k_F = (3 * pi**2 * N / valleys) ** (1 / 3)
E_F = t_c * k_F**2
# Add a few donors at fixed chemical potential and find the uniform shift
added = 1e-4 * N
fixed_mu_shift = brentq(
    lambda u: electron_density(mu - u) - N - added, -0.01, 0.01, xtol=1e-15)
assert abs(fixed_mu_shift / (-added * 4 * pi * C / kappa**2) - 1) < 1e-3
screened_average = -N * 4 * pi * C / kappa**2

# Electrons missing uniformly across a slab that would bend the bands by kT,
# checked with sheets. In equilibrium the deficit gathers near the faces, within
# about a screening length, and the same deficit bends the bands by only 0.6 meV
half_width = 50.0
missing = kT / (2 * pi * C * N * half_width**2)
step = 2 * half_width / 20000
sheets = -half_width + (np.arange(20000) + 0.5) * step
bend = 2 * pi * C * missing * N * step * np.sum(
    np.abs(half_width - sheets) - np.abs(sheets))
assert abs(bend / kT - 1) < 1e-6

# Random screened donors in a periodic neutral cell
donors = 27
L = (donors / N) ** (1 / 3)
rng = np.random.default_rng(7)
positions = rng.random((donors, 3))


def cell_problem(cut):
    j = np.arange(-cut, cut + 1)
    m = np.array(np.meshgrid(j, j, j, indexing="ij")).reshape(3, -1).T
    j2 = np.arange(-2 * cut, 2 * cut + 1)
    q = np.array(np.meshgrid(j2, j2, j2, indexing="ij")).reshape(3, -1).T
    q2 = (2 * pi / L)**2 * np.sum(q**2, axis=1)
    phase = np.exp(-2j * pi * (q @ positions.T)).sum(axis=1)
    u = -4 * pi * C / (L**3 * (q2 + kappa**2)) * phase
    u[q2 == 0] = 0.0  # donor and electron averages cancel in the neutral cell
    side = 4 * cut + 1
    flat = m @ np.array([side**2, side, 1])
    origin = 2 * cut * (side**2 + side + 1)
    matrix = u[flat[:, None] - flat[None, :] + origin]
    return (2 * pi / L)**2 * np.sum(m**2, axis=1), matrix, u[flat + origin]


def lowest(k2, matrix, t, strength):
    return eigh(np.diag(t * k2) + strength * matrix, eigvals_only=True,
                subset_by_index=[0, 0])[0]


k2, matrix, u_row = cell_problem(4)
keep = k2 > 0
weak = 0.2
for t in (t_c, t_v):
    second = -np.sum(np.abs(u_row[keep])**2 / (t * k2[keep]))
    even = (lowest(k2, matrix, t, weak) + lowest(k2, matrix, t, -weak)) / 2
    assert abs(even / (weak**2 * second) - 1) < 0.05
cond4, val4 = lowest(k2, matrix, t_c, 1), -lowest(k2, matrix, t_v, -1)
k2, matrix, u_row = cell_problem(5)
cond5, val5 = lowest(k2, matrix, t_c, 1), -lowest(k2, matrix, t_v, -1)
cell_narrowing = val5 - cond5
cutoff_shift = cell_narrowing - (val4 - cond4)
assert cond5 < 0 < val5
assert abs(cutoff_shift) < 0.08 * cell_narrowing

# Uncorrelated donors: mean squared structure sum equals the donor number
samples = rng.random((4000, donors))
structure = np.mean(np.abs(np.exp(2j * pi * samples).sum(axis=1))**2)
assert abs(structure / donors - 1) < 0.1


def donor_shift(t):
    return 2 * pi * N * C**2 / (kappa**3 * t)


def donor_sum(length, cut):
    j = np.arange(-cut, cut + 1)**2
    q2 = (2 * pi / length)**2 * (j[:, None, None] + j[None, :, None]
                                + j[None, None, :])
    q2 = q2[q2 > 0]
    return N / length**3 * np.sum(
        (4 * pi * C / (q2 + kappa**2))**2 / (t_c * q2))


# Leading finite-cell error is proportional to 1/length
continuum = 2 * donor_sum(24.0, 40) - donor_sum(12.0, 20)
assert abs(continuum / donor_shift(t_c) - 1) < 0.02

# Static many-electron estimates, with tests in the complementary space.
# Long-wavelength screening is used here at wavevectors where it fails. The full
# static response of the same gas gives a gap narrowing of about 116 meV, so the
# sum printed below is nearly twice too large, mainly from the Coulomb hole
bare_exchange = -2 * C / pi * gauss(
    lambda k: occupation(k, mu), 0, k_top, 200)
screened_exchange = -2 * C / pi * gauss(
    lambda k: occupation(k, mu) * k**2 / (k**2 + kappa**2), 0, k_top, 200)


def density_matrix(r):
    return gauss(lambda k: occupation(k, mu) * k * np.sin(k * r) / r,
                 0, k_top, 200) / (2 * pi**2)


real_exchange = -4 * pi * C * gauss(
    lambda r: r * np.exp(-kappa * r)
    * np.array([density_matrix(y) for y in r]), 0, 30 / kappa, 100)
assert abs(real_exchange / screened_exchange - 1) < 1e-5
coulomb_hole = -C * kappa / 2
hole_integral = -C / pi * quad(
    lambda q: kappa**2 / (q**2 + kappa**2), 0, np.inf)[0]
assert abs(hole_integral / coulomb_hole - 1) < 1e-7

# Effect of ellipsoidal valleys on bare exchange
anisotropy = gauss(lambda c: m_dos / (m_trans + (m_long - m_trans) * c**2), 0, 1)


def along_direction(cosines):
    result = []
    for c in cosines:
        t_dir = t0 * ((1 - c**2) / m_trans + c**2 / m_long)
        result.append(gauss(lambda k: expit((mu - t_dir * k**2) / kT),
                            0, 6, 200))
    return np.array(result)


ellipsoid_exchange = -2 * C / pi * gauss(along_direction, 0, 1)
assert abs(ellipsoid_exchange / (anisotropy * bare_exchange) - 1) < 1e-5

# Assumed band-dependent short-range donor potential
core_depth, core_radius = 1.0, 0.15
core_gap_shift = N * core_depth * 4 * pi * core_radius**3 / 3
many_electron = -screened_exchange - 2 * coulomb_hole
donor_total = donor_shift(t_c) + donor_shift(t_v)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Donor density", N_cm3, "cm^-3", ".1e")
show("Relative permittivity", eps_r, "", ".1f")
show("Temperature", T, "K", ".0f")
show("Number of valleys", valleys, "", "d")
show("Longitudinal mass", m_long, "m_e", ".2f")
show("Transverse mass", m_trans, "m_e", ".2f")
show("Density-of-states mass per valley", m_dos, "m_e")
show("Valence mass", m_val, "m_e", ".2f")
show("Coulomb constant C", C, "eV nm")
show("Donor spacing N^(-1/3)", spacing, "nm", ".3f")
for ell, value in zip(ranges, donor_average):
    show(f"Donor average at range {ell:.0f} nm", value, "eV", ".2f")
    show(f"Electron average at range {ell:.0f} nm",
         4 * pi * C * electron_density(mu) * ell**2, "eV", ".2f")
show("Lattice sum minus average, range to infinity", direct_limit, "1/a", ".5f")
show("Ewald value", ewald, "1/a", ".5f")
show("Electron energy at body centre of donor lattice", centre_energy, "eV")
show("Neutral sphere radius", R, "nm", ".3f")
show("Neutral spheres, Coulomb inner average", coulomb_inner, "eV", ".5f")
show("Neutral spheres, finite-range inner part", inner, "eV", ".5f")
show("Neutral spheres, finite-range outer part", outer, "eV", ".5f")
show("1D crystal gap", edges0[1] - edges0[0], "eV")
show("1D added average", well_average, "eV")
show("1D narrow wells, valence shift", shift_narrow[0], "eV", ".5f")
show("1D narrow wells, conduction shift", shift_narrow[1], "eV", ".5f")
show("1D smooth wells, valence shift", shift_smooth[0], "eV", ".5f")
show("1D smooth wells, conduction shift", shift_smooth[1], "eV", ".5f")
show("1D smooth wells, gap change", shift_smooth[1] - shift_smooth[0],
     "eV", ".1e")
show("Thermal energy kT", kT, "eV")
show("Fermi level above conduction edge at 300 K", mu, "eV")
show("Fermi energy at zero temperature", E_F, "eV")
show("Fermi wavevector", k_F, "nm^-1", ".3f")
show("Inverse screening length", kappa, "nm^-1", ".3f")
show("Screening length", 1 / kappa, "nm", ".3f")
show("Misleading average of screened donors", screened_average, "eV")
show("Uniform missing electron fraction for kT bend, 100 nm slab", missing, "", ".2e")
show("Random cell: donors", donors, "", "d")
show("Random cell: side", L, "nm", ".3f")
show("Random cell: conduction edge shift", 1000 * cond5, "meV", ".2f")
show("Random cell: valence edge shift", 1000 * val5, "meV", ".2f")
show("Random cell: gap narrowing", 1000 * cell_narrowing, "meV", ".2f")
show("Random cell: change from last cutoff step", 1000 * cutoff_shift,
     "meV", ".2f")
show("Continuum donor narrowing, second order, long-wavelength screening", 1000 * donor_total,
     "meV", ".2f")
show("Bare exchange at conduction edge", 1000 * bare_exchange, "meV", ".1f")
show("Ellipsoid factor for bare exchange", anisotropy, "", ".3f")
show("Screened exchange at conduction edge", 1000 * screened_exchange,
     "meV", ".1f")
show("Coulomb-hole shift of conduction edge, long-wavelength screening", 1000 * coulomb_hole, "meV", ".1f")
show("Static many-electron gap narrowing, overestimate from long-wavelength screening", 1000 * many_electron, "meV", ".1f")
show("Assumed core difference between bands", core_depth, "eV", ".1f")
show("Assumed core radius", core_radius, "nm", ".2f")
show("Core contribution to gap, magnitude", 1000 * core_gap_shift, "meV", ".2f")
print("all tests passed")
```

Printed output:

```
Donor density: 1.0e+20 cm^-3
Relative permittivity: 11.7
Temperature: 300 K
Number of valleys: 6
Longitudinal mass: 0.92 m_e
Transverse mass: 0.19 m_e
Density-of-states mass per valley: 0.3214 m_e
Valence mass: 0.50 m_e
Coulomb constant C: 0.1231 eV nm
Donor spacing N^(-1/3): 2.154 nm
Donor average at range 10 nm: -15.47 eV
Electron average at range 10 nm: 15.47 eV
Donor average at range 100 nm: -1546.59 eV
Electron average at range 100 nm: 1546.59 eV
Donor average at range 1000 nm: -154659.22 eV
Electron average at range 1000 nm: 154659.22 eV
Lattice sum minus average, range to infinity: -0.80184 1/a
Ewald value: -0.80194 1/a
Electron energy at body centre of donor lattice: 0.0458 eV
Neutral sphere radius: 1.337 nm
Neutral spheres, Coulomb inner average: -0.02763 eV
Neutral spheres, finite-range inner part: -0.02759 eV
Neutral spheres, finite-range outer part: 0.02759 eV
1D crystal gap: 1.0977 eV
1D added average: -0.0200 eV
1D narrow wells, valence shift: -0.00298 eV
1D narrow wells, conduction shift: -0.03403 eV
1D smooth wells, valence shift: -0.02000 eV
1D smooth wells, conduction shift: -0.02000 eV
1D smooth wells, gap change: -1.3e-07 eV
Thermal energy kT: 0.0259 eV
Fermi level above conduction edge at 300 K: 0.0652 eV
Fermi energy at zero temperature: 0.0740 eV
Fermi wavevector: 0.790 nm^-1
Inverse screening length: 1.658 nm^-1
Screening length: 0.603 nm
Misleading average of screened donors: -0.0562 eV
Uniform missing electron fraction for kT bend, 100 nm slab: 1.34e-04
Random cell: donors: 27
Random cell: side: 6.463 nm
Random cell: conduction edge shift: -12.70 meV
Random cell: valence edge shift: 10.95 meV
Random cell: gap narrowing: 23.65 meV
Random cell: change from last cutoff step: 0.27 meV
Continuum donor narrowing, second order, long-wavelength screening: 45.00 meV
Bare exchange at conduction edge: -54.3 meV
Ellipsoid factor for bare exchange: 0.949
Screened exchange at conduction edge: -4.0 meV
Coulomb-hole shift of conduction edge, long-wavelength screening: -102.0 meV
Static many-electron gap narrowing, overestimate from long-wavelength screening: 208.1 meV
Assumed core difference between bands: 1.0 eV
Assumed core radius: 0.15 nm
Core contribution to gap, magnitude: 1.41 meV
all tests passed
```
